# The zero-thickness orifice behind the Knudsen-cell flux law: a Sr cell for SrTiO3

A Knudsen cell supplies Sr atoms through a round hole in its lid. The usual flux law treats the lid as infinitely thin. A real hole has a wall, and that wall intercepts atoms that leave at an angle. This tutorial derives the ideal law, finds the step at which zero thickness enters, and works out the first correction. The result is a loss of film thickness that, at distances from the wafer centre much larger than the hole radius, approaches a linear growth with distance.

## 1. The ideal law and its premises

The cell holds Sr vapour at pressure $p$ and temperature $T$, taken as an ideal gas of single atoms of mass $m$. The hole has radius $R$ and area $A=\pi R^2$. The premises are:

- The vapour in the cell is in equilibrium and is not disturbed by the outflow.
- Atoms do not collide in the hole or on the way to the wafer.
- The hole is small compared with its distance from the wafer.
- The lid has zero thickness.

The number of atoms that cross unit area of the hole per unit time follows from the Maxwell distribution:

$$\Gamma_0=\frac{p}{\sqrt{2\pi m k T}} .$$

The atoms move in random directions inside the cell, so the rate per unit solid angle at angle $\theta$ to the hole axis is

$$I_0(\theta)=\frac{\Gamma_0 A}{\pi}\cos\theta .$$

The factor $1/\pi$ makes the integral over the outer hemisphere equal to $\Gamma_0A$. A surface element at distance $r$, whose normal makes an angle $\varphi$ with the beam, receives

$$J=\frac{pA\cos\theta\cos\varphi}{\pi r^2\sqrt{2\pi mkT}} .$$

Now place the wafer parallel to the lid, with its centre on the axis at distance $L$ from the outer face of the lid. At distance $\rho$ from the centre, $\tan\theta=\rho/L$, $\varphi=\theta$ and $r=L/\cos\theta$. Hence

$$J(\rho)=J_0\cos^4\theta=\frac{J_0}{(1+\rho^2/L^2)^2},\qquad J_0=\frac{\Gamma_0R^2}{L^2}.$$

**From flux to growth rate.** The cubic SrTiO3 cell of edge $a$ contains one Sr atom. If every arriving Sr atom is built in, and Ti and oxygen arrive in matching amounts, the film grows at

$$v=Ja^3 .$$

The same count for a (001) zincblende layer, with four atoms of the supplied kind per cube, gives $Ja^3/4$.

**From temperature to flux.** For a constant enthalpy of vaporisation $\Delta H$ per atom and an ideal vapour, the Clausius–Clapeyron relation, with the condensed volume neglected, gives $p\propto e^{-\Delta H/kT}$. With the factor $T^{-1/2}$ in $\Gamma_0$,

$$\frac{dJ}{J}=\left(\frac{\Delta H}{kT}-\frac12\right)\frac{dT}{T}.$$

## 2. Where zero thickness enters

The assumption enters at $I_0(\theta)$. That step says that every line of sight through the hole ends in the vapour.

To see this, stand outside the cell and look back at the hole along a direction $\theta$. Each point of the hole sends atoms towards you. Without collisions, an atom's path can be traced back in a straight line. If the lid has no thickness, the line enters the vapour at once. The whole projected area $A\cos\theta$ then shines with the same brightness $\Gamma_0/\pi$, where brightness means atoms per unit time, per unit area perpendicular to the path, and per unit solid angle.

Let the hole instead be a straight cylinder of length $\ell$. Some of the lines traced back from its outer opening now end on the cylinder wall. Two questions decide the correction:

1. What area of the outer opening is covered by wall, as seen from outside?
2. How bright is the wall?

All other premises of Section 1 are kept. One is added for the wall: each atom that hits it leaves again, with the same cosine distribution of directions as atoms leaving a hole. No Sr accumulates on the wall.

## 3. Deriving the first correction

**Covered area.** Between the outer and inner faces of the lid, a line at angle $\theta$ moves sideways by

$$s=\ell\tan\theta .$$

The lines that reach the vapour fill the overlap of two circles of radius $R$ whose centres are a distance $s$ apart. For small $s/R$ this overlap is

$$A_{\rm open}=\pi R^2-2Rs+\frac{s^3}{12R}+\dots$$

To first order, the wall covers a crescent of area $2Rs$.

**Brightness of the wall.** Let $z$ be the depth along the cylinder, measured from the inner face. Let $\eta(z)\Gamma_0$ be the rate at which atoms hit unit area of wall. In the steady state they also leave at this rate, so the wall has brightness $\eta\Gamma_0/\pi$.

A symmetry argument gives the mean of $\eta$. Imagine the same vapour on both sides of the lid, with the wall at the vapour temperature. This is equilibrium, and the wall is hit at the rate $\Gamma_0$ at every depth. Without collisions the contributions of the two sides add. The inner side contributes $\eta(z)$ and the outer side, by reflection, contributes $\eta(\ell-z)$. Therefore

$$\eta(z)+\eta(\ell-z)=1,$$

and the mean of $\eta$ over the depth is $1/2$.

To first order in $s$, equal areas of the crescent correspond to equal ranges of wall depth. The mean brightness of the crescent is therefore half that of the vapour.

**Result for the beam.** The wall covers $2Rs$ and gives half of it back. The net loss of effective area is $Rs$, so

$$I(\theta)=\frac{\Gamma_0A}{\pi}\cos\theta\left[1-\frac{\ell}{\pi R}\tan\theta\right].$$

The condition for this expansion is $\ell\tan\theta\ll R$, together with $\ell\ll R$. On the wafer, the profile becomes

$$\frac{J(\rho)}{J_0}=\frac{1}{(1+\rho^2/L^2)^2}\left[1-\frac{\ell\rho}{\pi RL}\right].$$

The ideal profile falls quadratically near the centre, as $1-2\rho^2/L^2$. The wall adds a term that is linear in $\rho$. It depends on the ratio $\ell/R$, so scaling the hole and the lid thickness together leaves it unchanged.

**The next term.** For a thin lid each wall element sees vapour over half of its field of view, so $\eta$ tends to $1/2$ at every depth. Half of the cubic term in the overlap then remains, and the bracket gains $+s^3/(24\pi R^3)$. There is no term in $s^2$.

## 4. A check by counting atoms

The total output offers a second route to the same coefficient. The wall area is $2\pi R\ell$ and its mean hit rate is $\Gamma_0/2$, so $\pi R\ell\,\Gamma_0$ atoms hit the wall per unit time. For a thin lid, half of them go back into the cell. Compared with the $\pi R^2\Gamma_0$ atoms that enter the hole, the fraction lost is

$$\frac{\pi R\ell\,\Gamma_0/2}{\pi R^2\Gamma_0}=\frac{\ell}{2R}.$$

The angular result must give the same loss. Integrating its correction over the hemisphere yields

$$\int_0^{\pi/2}2\sin\theta\cos\theta\,\frac{\ell}{\pi R}\tan\theta\,d\theta
=\frac{2\ell}{\pi R}\int_0^{\pi/2}\sin^2\theta\,d\theta=\frac{\ell}{2R}.$$

The two counts agree. Directions with $\tan\theta>R/\ell$, where the expansion fails, carry a share of order $(\ell/R)^2$ of the ideal output. They do not affect the first-order term.

## 5. Near the wafer centre: the hole has a finite width

The bracket in Section 3 assigns one angle to the whole hole. Directly above the hole this is too coarse, because lines from opposite sides of the rim lean in opposite directions. The correction can be refined without new physics.

Let $\psi$ be the azimuth of a rim point, measured from the direction of the wafer point. A line from the wafer point through the rim moves outward by $\ell(R-\rho\cos\psi)/L$ while it crosses the lid. If this is positive, the line meets the wall, and a strip of that width is covered. If it is negative, no wall is seen there. Half of the covered area is again given back.

With $r$ and $\theta$ otherwise treated as constant across the hole, the fractional loss is

$$D(\rho)=\frac{\ell}{2\pi RL}\int_0^{2\pi}\max(0,\,R-\rho\cos\psi)\,d\psi .$$

For $\rho\le R$ the integrand is nowhere negative, and $D=\ell/L$. For $\rho\ge R$,

$$D(\rho)=\frac{\ell}{\pi L}\left[\sqrt{\frac{\rho^2}{R^2}-1}+\pi-\arccos\frac{R}{\rho}\right].$$

The constant $\ell/L$ lowers the growth rate everywhere and does not affect uniformity to first order. What matters for the thickness profile is the additional loss relative to the centre,

$$\Delta(\rho)=D(\rho)-\frac{\ell}{L}.$$

For $\rho\gg R$ it approaches

$$\Delta(\rho)\to\frac{\ell\rho}{\pi RL}-\frac{\ell}{2L}.$$

The linear law of Section 3 thus returns, lowered by a small constant. The sharp tip that it would produce at $\rho=0$ is replaced by a flat region as wide as the hole.

## 6. How large is it for the Sr cell?

Consider a wafer of radius 50 mm at a distance of 250 mm. The model cell has an assumed hole radius of 2 mm, an assumed lid thickness of 0.4 mm, an assumed temperature of 800 K and an assumed Sr pressure of 0.3 Pa. The atomic mass is 87.62 amu. For the film, the lattice constant of bulk SrTiO3 is used, $a=$ 3.905 Å (room temperature; compiled value, Zhang 2017).

**Ideal growth rate.** The flux at the wafer centre is 1.91 × 10¹³ cm⁻² s⁻¹. With $v=Ja^3$ this gives 41.0 nm per hour, or one unit-cell layer every 34.3 s.

**Thickness loss.** The table lists three quantities. The ideal drop is $1-\cos^4\theta$. The linear estimate is $\ell\rho/(\pi RL)$. The last column is $\Delta(\rho)$, which includes the finite width of the hole.

| $\rho$ (mm) | Ideal drop (%) | Wall loss, linear estimate (%) | Wall loss relative to centre, $\Delta$ (%) |
|---|---|---|---|
| 10 | 0.319 | 0.255 | 0.180 |
| 25 | 1.97 | 0.637 | 0.559 |
| 50 | 7.54 | 1.27 | 1.19 |

At the wafer edge the wall removes a further 1.19 % of the flux. The total drop from centre to edge rises from 7.54 % to 8.65 %. Relative to the ideal drop, the wall loss is 56.3 % at the innermost position of the table and 15.8 % at the edge. From each position of the table to the next the share falls, because the ideal drop grows by a larger factor than the wall loss.

For a film that is 50 nm thick at the centre, the wall lowers the edge thickness by 0.552 nm. This equals 1.41 unit-cell heights.

The cubic term of Section 3 contributes a relative change of 8.49 × 10⁻⁷ at the edge. This is less than a thousandth of each wall loss in the table.

## 7. What follows for cell control

**Temperature cannot repair the profile.** The wall factor contains the geometry alone, so the relation between $dJ/J$ and $dT/T$ is unchanged. Take an assumed enthalpy of $\Delta H=$ 1.5 eV per atom. The sensitivity factor $\Delta H/kT-1/2$ is then 21.3. A flux tolerance of 1 % requires the cell temperature to stay within 0.376 K of its set value.

The wall loss at the edge corresponds to a temperature change of 0.449 K. A hotter cell could restore the edge flux, but it would raise the centre by the same factor. The ratio of edge to centre would stay as it was.

**Composition follows the Sr profile.** Suppose the Ti flux follows $\cos^4\theta$ about the same centre and is matched to the Sr flux there. The ideal factors cancel in the ratio of the two fluxes. At radius $\rho$ the arriving Sr/Ti ratio is then $1-\Delta(\rho)$, which puts the edge 1.19 % below the centre. In this case the growth law $v=Ja^3$, which requires matching amounts of Ti, no longer describes the edge without a further rule for the excess Ti.

**Mass loss misjudges the centre flux.** For an ideal hole, the total output $\dot N$ gives the centre flux as $\dot N/(\pi L^2)$. The wall lowers the total output by the fraction $\ell/(2R)$ but the centre flux by $\ell/L$. To first order, the ratio of the true centre flux to this estimate is

$$\frac{J(0)}{\dot N/(\pi L^2)}=1+\frac{\ell}{2R}-\frac{\ell}{L}.$$

For the model cell it is 1.10. A growth rate computed from the cell's mass loss with the ideal law would be too low by this factor.

## 8. Worked example: choosing the lid thickness

**Task.** The wall may add at most 0.5 % to the thickness loss at the wafer edge. The hole radius and the distance stay as in Section 6. How thick may the lid be at the hole?

**Solution.** Since $\Delta$ is proportional to $\ell$, set $\Delta(\rho)$ equal to the allowed loss $\delta$ and solve for the thickness:

$$\ell_{\max}=\frac{\pi L\,\delta}{\sqrt{\rho^2/R^2-1}-\arccos(R/\rho)} .$$

With the numbers of the model cell this gives 0.167 mm. The linear estimate, $\ell_{\max}=\pi RL\delta/\rho$, gives 0.157 mm. It is the stricter of the two because it overstates the loss relative to the centre.

There is a second way to reduce the loss: widen the hole and keep the lid as it is. The ideal centre flux is proportional to $pR^2/\sqrt T$. Doubling $R$ at fixed $T$ would therefore require one quarter of the pressure for the same flux. In an equilibrium cell, pressure and temperature are linked, so the cell must instead be cooled until $p/\sqrt T$ has fallen to one quarter. The linear wall loss $\ell\rho/(\pi RL)$ is then halved, while the ideal $\cos^4\theta$ profile remains.